# Volume released by grain growth and void formation in confined copper: a numerical check

```python
# Result under test: grain growth at fixed atom number releases the volume fraction
#     f = 2 * delta * (1/d1 - 1/d2)
# delta: boundary excess volume per boundary area (nm)
# d1, d2: mean linear intercept grain size before and after growth (nm)
# The boundary area per volume is 2/d for isotropic three-dimensional grains.
# Confined metal turns the released volume into tension, voids, or both.
import itertools
import numpy as np
from scipy.constants import k as k_B, e as q_e, zero_Celsius
from scipy.integrate import quad
from scipy.spatial import Voronoi, cKDTree

delta, d1, d2 = 0.04, 50.0, 500.0


def released_fraction(excess, d_start, d_end):
    return 2 * excess * (1 / d_start - 1 / d_end)


f = released_fraction(delta, d1, d2)
assert abs(100 * f - 0.14) < 0.005

# --- Area density against line intercepts in a periodic Voronoi polycrystal ---
rng = np.random.default_rng(7)
n_grains = 300
seeds = rng.random((n_grains, 3))
images = [seeds + np.array(s) for s in itertools.product((-1, 0, 1), repeat=3)
          if s != (0, 0, 0)]
images = np.vstack(images)
images = images[np.all((images > -0.5) & (images < 1.5), axis=1)]
points = np.vstack([seeds, images])
diagram = Voronoi(points)


def polygon_area(corners, normal):
    # Order the corners of a convex planar face by angle, then sum triangles.
    normal = normal / np.linalg.norm(normal)
    rel = corners - corners.mean(axis=0)
    axis_u = rel[0] / np.linalg.norm(rel[0])
    axis_w = np.cross(normal, axis_u)
    rel = rel[np.argsort(np.arctan2(rel @ axis_w, rel @ axis_u))]
    total = np.cross(rel, np.roll(rel, -1, axis=0)).sum(axis=0)
    return 0.5 * np.linalg.norm(total)


area_density = 0.0  # the box has unit volume
for (i, j), face in zip(diagram.ridge_points, diagram.ridge_vertices):
    share = 0.5 * (int(i < n_grains) + int(j < n_grains))
    if share > 0:
        assert -1 not in face
        area_density += share * polygon_area(diagram.vertices[face],
                                             points[j] - points[i])

tree = cKDTree(seeds, boxsize=1.0)
n_lines, n_steps = 1000, 1000
steps = np.linspace(0.0, 1.0, n_steps + 1)
crossings = 0
for _ in range(n_lines):
    direction = rng.normal(size=3)
    direction /= np.linalg.norm(direction)
    track = (rng.random(3) + steps[:, None] * direction) % 1.0
    grain = tree.query(track)[1]
    crossings += np.count_nonzero(np.diff(grain))
intercept = n_lines / crossings
factor_intercept = area_density * intercept
# Tolerance covers line statistics and chords shorter than one step.
assert abs(factor_intercept / 2 - 1) < 0.03

sphere_diameter = (6 / (np.pi * n_grains)) ** (1 / 3)
factor_sphere = area_density * sphere_diameter
f_sphere = factor_sphere * delta * (1 / d1 - 1 / d2)
assert f_sphere > f

# --- Volume balance: cubic grains separated by slabs of thickness delta ---
# A cube pattern of pitch p has area density 3/p, so its intercept is 2p/3.


def volume_per_lattice_volume(d):
    pitch = 1.5 * d
    return (pitch / (pitch - delta)) ** 3


vol1, vol2 = volume_per_lattice_volume(d1), volume_per_lattice_volume(d2)
f_cubes = 1 - vol2 / vol1
balance = f / (1 - 2 * delta / d2)
# Slab overlap at cube edges enters at second order in delta/d.
assert abs(f_cubes / balance - 1) < 0.003
assert abs(f_cubes / f - 1) < 0.003

# --- Columnar final grains: isotropic in-plane lines over a square pattern ---
pitch_2d = 1.0
rate = quad(lambda t: (np.cos(t) + np.sin(t)) / pitch_2d, 0, np.pi / 2)[0]
intercept_2d = 1 / (rate / (np.pi / 2))
factor_columnar = (2 / pitch_2d) * intercept_2d
assert abs(factor_columnar - np.pi / 2) < 1e-9
f_columnar = delta * (2 / d1 - factor_columnar / d2)

# --- Tension if the metal is rigidly confined and no void opens ---
young, poisson = 130e9, 0.34  # Pa; rough isotropic values for copper
bulk = young / (3 * (1 - 2 * poisson))
compliance = ((1 + poisson) * np.eye(3) - poisson * np.ones((3, 3))) / young
stress = np.linalg.solve(compliance, np.full(3, f / 3))
assert np.allclose(stress, bulk * f, rtol=1e-9)
residual_tension = 50e6
f_residual = f - residual_tension / bulk
assert 0 < f_residual < f

# --- Copper plate and via ---
length, width, thickness = 10.0, 3.0, 1.0  # micrometre
via_diameter, void_depth = 200.0, 50.0  # nm
plate_volume = length * width * thickness
void_volume = f * plate_volume
void_diameter = 1000 * (6 * void_volume / np.pi) ** (1 / 3)
disc_volume = np.pi * via_diameter**2 / 4 * void_depth * 1e-9
disc_share = disc_volume / void_volume
assert void_diameter < 1000 * thickness and disc_share < 1

# --- Other effects for the same example ---
d_cap = 200.0
f_after_cap = released_fraction(delta, d_cap, d2)
d_double = 2 * d1
f_double = released_fraction(delta, d1, d_double)
alpha_cu, alpha_si = 17e-6, 3e-6  # 1/K; rough values
t_free, t_use = 400.0, 200.0  # degrees Celsius
cooling = t_free - t_use
f_thermal = 3 * (alpha_cu - alpha_si) * cooling
cavity = (1 - alpha_si * cooling) ** 3
metal = (1 - alpha_cu * cooling) ** 3
# Second-order thermal strain is below one percent of the misfit.
assert abs((1 - metal / cavity) / f_thermal - 1) < 0.01
assert f_thermal > f
vacancy_energy = 1.3  # eV; rough value for copper
vacancies = np.exp(-vacancy_energy * q_e / (k_B * (t_free + zero_Celsius)))
assert vacancies < 1e-3 * f

print(f"Boundary excess volume per area: {delta:.2f} nm")
print(f"Grain size before and after: {d1:.0f} and {d2:.0f} nm")
print(f"Boundary volume before growth: {200 * delta / d1:.4f} percent")
print(f"Boundary volume after growth: {200 * delta / d2:.4f} percent")
print(f"Released volume f: {100 * f:.4f} percent")
print(f"Released share of initial boundary volume: {100 * f * d1 / (2 * delta):.1f} percent")
print(f"Released by growth from {d1:.0f} to {d_double:.0f} nm: {100 * f_double:.4f} percent")
print(f"Cubic-grain packing, released: {100 * f_cubes:.4f} percent")
print(f"Voronoi grains in test: {n_grains}")
print(f"Random lines in test: {n_lines}")
print(f"Voronoi area density times intercept: {factor_intercept:.3f}")
print(f"Voronoi area density times sphere diameter: {factor_sphere:.3f}")
print(f"Released if d is sphere diameter: {100 * f_sphere:.3f} percent")
print(f"Columnar area density times intercept: {factor_columnar:.4f}")
print(f"Released with columnar final grains: {100 * f_columnar:.4f} percent")
print(f"Young modulus: {young / 1e9:.0f} GPa")
print(f"Poisson ratio: {poisson:.2f}")
print(f"Bulk modulus: {bulk / 1e9:.1f} GPa")
print(f"Hydrostatic tension without void: {stress[0] / 1e6:.0f} MPa")
print(f"Chosen residual tension: {residual_tension / 1e6:.0f} MPa")
print(f"Void fraction at residual tension: {100 * f_residual:.3f} percent")
print(f"Plate length, width, thickness: {length:.0f}, {width:.0f}, {thickness:.0f} um")
print(f"Plate volume: {plate_volume:.0f} um^3")
print(f"Released volume in plate: {void_volume:.4f} um^3")
print(f"Diameter of one sphere of that volume: {void_diameter:.0f} nm")
print(f"Via diameter: {via_diameter:.0f} nm")
print(f"Disc void depth: {void_depth:.0f} nm")
print(f"Disc void volume: {disc_volume:.5f} um^3")
print(f"Disc share of released volume: {100 * disc_share:.1f} percent")
print(f"Grain size at capping, alternative case: {d_cap:.0f} nm")
print(f"Released after capping in that case: {100 * f_after_cap:.4f} percent")
print(f"Thermal expansion of copper: {alpha_cu * 1e6:.0f} ppm/K")
print(f"Thermal expansion of silicon: {alpha_si * 1e6:.0f} ppm/K")
print(f"Stress-free and use temperature: {t_free:.0f} and {t_use:.0f} deg C")
print(f"Thermal volume misfit: {100 * f_thermal:.2f} percent")
print(f"Thermal misfit divided by f: {f_thermal / f:.1f}")
print(f"Vacancy formation energy: {vacancy_energy:.1f} eV")
print(f"Equilibrium vacancy fraction at {t_free:.0f} deg C: {vacancies:.1e}")
print("OK")
```

Printed output:

```
Boundary excess volume per area: 0.04 nm
Grain size before and after: 50 and 500 nm
Boundary volume before growth: 0.1600 percent
Boundary volume after growth: 0.0160 percent
Released volume f: 0.1440 percent
Released share of initial boundary volume: 90.0 percent
Released by growth from 50 to 100 nm: 0.0800 percent
Cubic-grain packing, released: 0.1439 percent
Voronoi grains in test: 300
Random lines in test: 1000
Voronoi area density times intercept: 2.016
Voronoi area density times sphere diameter: 3.619
Released if d is sphere diameter: 0.261 percent
Columnar area density times intercept: 1.5708
Released with columnar final grains: 0.1474 percent
Young modulus: 130 GPa
Poisson ratio: 0.34
Bulk modulus: 135.4 GPa
Hydrostatic tension without void: 195 MPa
Chosen residual tension: 50 MPa
Void fraction at residual tension: 0.107 percent
Plate length, width, thickness: 10, 3, 1 um
Plate volume: 30 um^3
Released volume in plate: 0.0432 um^3
Diameter of one sphere of that volume: 435 nm
Via diameter: 200 nm
Disc void depth: 50 nm
Disc void volume: 0.00157 um^3
Disc share of released volume: 3.6 percent
Grain size at capping, alternative case: 200 nm
Released after capping in that case: 0.0240 percent
Thermal expansion of copper: 17 ppm/K
Thermal expansion of silicon: 3 ppm/K
Stress-free and use temperature: 400 and 200 deg C
Thermal volume misfit: 0.84 percent
Thermal misfit divided by f: 5.8
Vacancy formation energy: 1.3 eV
Equilibrium vacancy fraction at 400 deg C: 1.8e-10
OK
```
